# Resonant two-photon coupling in a quantum well: margin comments

**The statement and its conventions.** An electron of charge $-e$ and mass $m$ has $H=p^2/2m+U(z)$. Light polarised along $z$ has the field $\mathcal E\cos\omega t$, and its vector potential depends on time alone. States $i\neq f$ are bound, and $2\hbar\omega=E_f-E_i$. With $D_n=E_n-E_i-\hbar\omega\neq0$, define

$$L=\sum_n\frac{z_{fn}z_{ni}}{D_n},\qquad V=\sum_n\frac{p_{fn}p_{ni}}{D_n}.$$

The sums run over a complete set, including any continuum. The claim is $V=-m^2\omega^2L$.

**Why a minus sign means equality.** The length coupling is $e\mathcal E z\cos\omega t$, whose absorbing part is $e\mathcal Ez/2$. Since the field is $-\partial_tA$, the absorbing part of $eAp/m$ is $e\mathcal Ep/(2i\omega m)$. Second-order perturbation theory carries the denominator $E_i+\hbar\omega-E_n=-D_n$, so

$$M_L=-\left(\frac{e\mathcal E}{2}\right)^2L,\qquad M_V=+\left(\frac{e\mathcal E}{2}\right)^2\frac{V}{m^2\omega^2}.$$

These agree when $V=-m^2\omega^2L$. The term $e^2A^2/2m$ contributes nothing, because it is independent of position and $\langle f|i\rangle=0$.

**Where the remainder goes.** From $[H,z]=-i\hbar p/m$ follow $p_{ni}=(im/\hbar)(E_n-E_i)z_{ni}$ and $p_{fn}=(im/\hbar)(E_f-E_n)z_{fn}$. On resonance $E_n-E_i=\hbar\omega+D_n$ and $E_f-E_n=\hbar\omega-D_n$, hence

$$\frac{p_{fn}p_{ni}}{D_n}=-m^2\omega^2\left[1-\frac{D_n^2}{(\hbar\omega)^2}\right]\frac{z_{fn}z_{ni}}{D_n}.$$

The second term leaves the sum $\sum_nD_nz_{fn}z_{ni}$. Because $E_i+\hbar\omega=(E_i+E_f)/2$,

$$\sum_nD_nz_{fn}z_{ni}=\tfrac12\langle f|[z,[H,z]]|i\rangle=\frac{\hbar^2}{2m}\langle f|i\rangle=0.$$

The individual terms differ between the forms; the complete sums agree.

**The initial and final states belong to the set.** Shift the origin, $z\to z+c$. The sum $L$ gains $cz_{fi}(1/D_i+1/D_f)$, which vanishes because $D_i=-\hbar\omega$ and $D_f=\hbar\omega$. Dropping $n=i$ and $n=f$ would remove $z_{fi}(z_{ff}-z_{ii})/\hbar\omega$ from $L$. The same terms in $V$ are zero, since $p_{ii}=p_{ff}=0$.

## A well with one length

**Dimensional analysis.** Take a model semiconductor well of width $a=$ 10 nm, with hard walls and an assumed constant effective mass $m=$ 0.07 $m_e$. The operators act on the envelope function. The transition is from level 1 to level 3. Levels are $E_n=n^2E_1$ with $E_1=\pi^2\hbar^2/(2ma^2)$, so $\hbar\omega=4E_1$.

The parameters $\hbar,m,a$ form one length and one energy. Therefore $L=(a^2/E_1)\lambda$, with a pure number $\lambda$, and every dependence on mass and width is a power:

| Quantity | Scaling |
|---|---|
| photon energy | $m^{-1}a^{-2}$ |
| $L$ | $m\,a^4$ |
| $V$ | $m\,a^0$ |
| coupling $M_L$ at fixed field | $m\,a^4$ |

A narrow well has a large photon energy and a small coupling; a wide well has the reverse. Neither power law acquires a correction within this model, because there is no second length.

**Do hard walls spoil the commutator?** The functions $z\varphi_1$ and $z\varphi_3$ vanish at both walls, so they lie in the domain of $H$. Integration by parts then leaves no boundary term in $\langle n|[H,z]|i\rangle$ or in $\langle f|zHz|i\rangle$.

**The number itself.** Measure $z$ from the centre, and use $\sqrt{2/a}\cos(n\pi z/a)$ for odd $n$ and $\sqrt{2/a}\sin(n\pi z/a)$ for even $n$. Even intermediate levels contribute

$$\frac{z_{3n}z_{n1}}{a^2}=-\frac{192\,n^2}{\pi^4(n^2-1)^2(n^2-9)^2}\equiv g_n .$$

The corresponding momentum product is $-48(\hbar/a)^2n^2/[(n^2-1)(n^2-9)]$. For a number $s$ that is not an even square,

$$\sum_{n=2,4,\ldots}\frac1{n^2-s}=\frac1{2s}-\frac{\pi}{4\sqrt s}\cot\frac{\pi\sqrt s}{2}.$$

Partial fractions in $n^2$ make the rational parts cancel:

$$\sum_{n=2,4,\ldots}\frac{n^2}{(n^2-1)(n^2-9)(n^2-s)}=-\frac{\pi K(s)}{4(s-1)(s-9)},\qquad K(s)=\sqrt s\cot\frac{\pi\sqrt s}{2}.$$

Resonance is $s=5$. This gives $V$, and the gauge identity gives $L$:

$$V=-\frac{3m}{2\pi}K(5),\qquad \lambda_0=\frac{3}{16\pi^3}K(5)=0.0348.$$

For the stated well, $E_1=$ 53.7 meV, $\hbar\omega=$ 215 meV, $L=$ 64.7 nm²/eV and $V=$ −0.192 $m_e$.

## Cutting the sum

**One intermediate level.** At $n=2$, $D_2=-E_1$. The bracket in the term-by-term relation is $1-1/16$, so the velocity form is smaller than the length form by the fraction $1/16$.

**Many levels.** Retain even $n\le N$ and put $Q=N+1$. The remainder telescopes, because

$$\frac{n^2(n^2-5)}{(n^2-1)^2(n^2-9)^2}=\frac1{16}\left[\frac{n^2}{(n^2-9)^2}-\frac{n^2}{(n^2-1)^2}\right].$$

Splitting each square into simple fractions and summing gives

$$r_N=\sum_{n\le N}(n^2-5)g_n=\frac{32}{\pi^4}\frac{Q^2-1}{Q(Q^2-4)^2}.$$

With $\lambda_N$ the truncated length sum, the fractional deficit of the velocity form is $r_N/(16\lambda_N)$. For large $N$ it tends to $2/(\pi^4\lambda_0Q^3)$.

| Highest level $N$ | Deficit, percent |
|---|---|
| 2 | 6.25 |
| 4 | 0.643 |
| 6 | 0.200 |
| 8 | 0.0885 |

For a tolerance of 0.100 percent, the asymptotic law puts the crossover at $Q=$ 8.39. Among the tabulated cut-offs, $N=8$ is the first to meet it.

**Why the two forms converge differently.** At large $n$ the terms of $L$ fall as $n^{-8}$ and those of $V$ as $n^{-4}$. Summation over every second integer gives tails proportional to $Q^{-7}$ and $Q^{-3}$. The gauge mismatch therefore inherits the velocity tail.

## Splitting the two photons

**The identity with two colours.** Let $\hbar\omega_{1,2}=\Delta\pm W$, where $\Delta=(E_f-E_i)/2$ and $|W|<\Delta$. Total energy is still conserved. Put $\bar D_n=E_n-(E_i+E_f)/2$. The mean over the two absorption orders replaces $1/D_n$ by $\bar D_n/(\bar D_n^2-W^2)$ in both sums. Since

$$\frac{(\Delta^2-\bar D_n^2)\bar D_n}{\bar D_n^2-W^2}=\frac{(\Delta^2-W^2)\bar D_n}{\bar D_n^2-W^2}-\bar D_n,$$

and the last term sums to zero as before, $V=-m^2\omega_1\omega_2L$. What matters is the resonance of the photon sum with the transition; equal colours are a special case.

With $w=W/E_1$, the well gives

$$\lambda(w)=\sum_n\frac{(n^2-5)g_n}{(n^2-5)^2-w^2}=\frac{24[K(5+w)+K(5-w)]}{\pi^3(16-w^2)^2}.$$

**Small splitting.** The odd powers cancel between the orders. Expansion gives

$$\lambda(w)=\lambda_0\left[1+bw^2+O(w^4)\right],\qquad b=\frac18+\frac{K''(5)}{2K(5)}=1.01.$$

**The crossover.** Level 2 contributes $-g_2/(1-w^2)$, with $-g_2=256/(75\pi^4)$. It diverges at $|w|=1$, where one photon matches the step from 1 to 2. This bounds the small-splitting regime at $|W|=E_1=$ 53.7 meV. If level 2 alone is retained, the velocity form divided by its length counterpart is $15/(16-w^2)$. The ratio is one at the intermediate resonance and diverges as either photon energy tends to zero.

**One soft photon.** Let the smaller photon energy be $\eta E_1$, with $\eta\to0$. Then

$$K(1+\eta)=-\frac\pi2\left(\frac\eta2+\frac{\eta^2}8\right)+O(\eta^3),$$

$$K(9-\eta)=\frac\pi2\left(\frac\eta2-\frac{\eta^2}{72}\right)+O(\eta^3).$$

The linear terms cancel, leaving

$$\lambda\to-\frac5{192\pi^2}\left(1+c_s\eta\right),\qquad V\to\frac{5m}{48}\eta .$$

Differentiating the series for $\lambda(w)$ at $w=4$ gives $c_s=$ 0.464. In the velocity form the two orders separately approach $+3m/8$ and $-3m/8$. Their sum retains the fraction $5\eta/18$ of either one. The length form has a finite limit, while the velocity form reaches its small value by cancellation.

## Missing the final state

**Detuning is different from splitting.** Now use one colour with $\hbar\omega=\Delta+W$, so that $2\hbar\omega$ misses $E_f-E_i$ by $2W$. One denominator, $\bar D_n-W$, remains. Its sums $L_1,V_1$ obey

$$V_1=-\frac{m^2}{\hbar^2}\left[(\Delta^2-W^2)L_1-W\langle f|z^2|i\rangle\right].$$

In the well, $\langle3|z^2|1\rangle=-3a^2/(8\pi^2)$. To first order,

$$\frac{V_1}{-m^2\omega^2L_1}=1-c_dw,\qquad c_d=\frac12-\frac{3}{128\pi^2\lambda_0}=0.432.$$

A photon energy 5 meV above $\Delta$ changes the ratio by −4.02 percent at first order, and by −3.88 percent from the full formula. On the other side, both sums diverge at $w=-1$, while their ratio stays finite and tends to $5/3$.

## Field strength

**Small and large are set by the first step.** At equal colours, the first-order admixture of level 2 into level 1 by the absorbing part of the coupling has magnitude $e\mathcal E|z_{21}|/(2E_1)$, with $z_{21}=16a/(9\pi^2)$. It reaches one at

$$\mathcal E_c=\frac{9\pi^4\hbar^2}{16\,e\,m\,a^3}=5.96 × 10⁷\ \text{V/m}.$$

This admixture is $\mathcal E/\mathcal E_c$, and the two-photon coupling is quadratic in the field. For $\mathcal E=$ 10⁶ V/m the admixture is 0.0168 and $|M_L|=$ 0.0162 meV. At this fixed field the admixture grows as $a^3$ and reaches one at a width of 39.1 nm. Second-order perturbation theory, the premise of both amplitudes, requires widths well below that crossover.